# Fano's configuration interaction of one discrete state with a continuum: verification in Python

```python
"""Fano's mixing of one discrete state with one continuum.

Result under test: a discrete state phi at energy e_phi, coupled by V(E)
to an energy-normalized continuum, has in the eigenstate at energy E the
weight density a^2 = V^2 / ((E - e_phi - F)^2 + pi^2 V^4), where
F(E) = P int V(E')^2 / (E - E') dE' and Gamma = 2 pi V^2.
Excitation relative to the bare continuum is (q + eps)^2 / (1 + eps^2),
eps = (E - e_phi - F) / (Gamma / 2), q = D / (pi V d),
D = d_phi + P int V d / (E - E') dE'; d and d_phi are the transition
amplitudes to the continuum and to phi.
The independent side is the diagonalization of a discretized continuum.
Energies are in eV; V^2 is in eV; d^2 is in arbitrary units squared per eV.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.interpolate import CubicSpline
from scipy.optimize import brentq

BAND = 10.0
E_PHI = 3.0
V2_SCALE = 0.02
D_PHI = 0.8
D_PHI_REVERSED = -0.8


def coupling_squared(energy, v2=V2_SCALE):
    y = energy / BAND
    return 4 * v2 * y * (1 - y)


def continuum_dipole(energy):
    y = energy / BAND
    return np.sqrt(4 * y * (1 - y)) * (1 - y / 2)


def shift(energy, v2=V2_SCALE):
    y = energy / BAND
    return 4 * v2 * (y * (1 - y) * np.log(y / (1 - y)) + y - 0.5)


def dipole_integral(energy):
    y = energy / BAND
    log_term = y * (1 - y) * (1 - y / 2) * np.log(y / (1 - y))
    return 4 * np.sqrt(V2_SCALE) * (log_term - 5 / 12 + 5 * y / 4 - y**2 / 2)


def detuning(energy, v2=V2_SCALE):
    return energy - E_PHI - shift(energy, v2)


def epsilon(energy):
    return detuning(energy) / (np.pi * coupling_squared(energy))


def q_parameter(energy, d_phi=D_PHI):
    bare = np.sqrt(coupling_squared(energy)) * continuum_dipole(energy)
    return (d_phi + dipole_integral(energy)) / (np.pi * bare)


def admixture(energy, v2=V2_SCALE):
    c2 = coupling_squared(energy, v2)
    return c2 / (detuning(energy, v2)**2 + np.pi**2 * c2**2)


def fano(q, eps):
    return (q + eps)**2 / (1 + eps**2)


def diagonalize(count, v2=V2_SCALE):
    step = BAND / count
    grid = (np.arange(count) + 0.5) * step
    matrix = np.diag(np.concatenate(([E_PHI], grid)))
    matrix[0, 1:] = np.sqrt(coupling_squared(grid, v2) * step)
    matrix[1:, 0] = matrix[0, 1:]
    levels, vectors = np.linalg.eigh(matrix)
    return step, grid, levels, vectors


def amplitudes(step, grid, vectors, d_phi):
    dipoles = np.concatenate(([d_phi], continuum_dipole(grid) * np.sqrt(step)))
    return dipoles @ vectors


def numerical_zero(levels, vectors, transition, low, high):
    """Energy where the transition amplitude changes sign relative to phi."""
    chosen = (levels > low) & (levels < high)
    x, r = levels[chosen], transition[chosen] / vectors[0, chosen]
    crossings = np.where(r[:-1] * r[1:] < 0)[0]
    assert len(crossings) == 1
    k = crossings[0]
    return x[k] - r[k] * (x[k + 1] - x[k]) / (r[k + 1] - r[k])


# Closed principal values against Cauchy quadrature.
for energy in (1.3, 2.97, 6.2, 8.9):
    f_quad = -quad(coupling_squared, 0, BAND, weight="cauchy", wvar=energy)[0]
    g_quad = -quad(lambda e: np.sqrt(coupling_squared(e)) * continuum_dipole(e),
                   0, BAND, weight="cauchy", wvar=energy)[0]
    assert abs(f_quad - shift(energy)) < 1e-8
    assert abs(g_quad - dipole_integral(energy)) < 1e-7

# Resonance parameters from the formulas.
e_res = brentq(detuning, 2.0, 4.0, xtol=1e-13)
gamma = 2 * np.pi * coupling_squared(e_res)
q_res = q_parameter(e_res)
q_reversed = q_parameter(e_res, D_PHI_REVERSED)
low, high = e_res - 3 * gamma, e_res + 3 * gamma

# Discretized continuum: profile errors on a coarse and on a fine grid.
profile_errors = {}
for count in (500, 2000):
    step, grid, levels, vectors = diagonalize(count)
    transition = amplitudes(step, grid, vectors, D_PHI)
    spacing = np.gradient(levels)
    window = (levels > low) & (levels < high)
    near = levels[window]
    profile = (transition**2 / spacing)[window] / continuum_dipole(near)**2
    formula = fano(q_parameter(near), epsilon(near))
    profile_errors[count] = np.max(np.abs(profile - formula))
assert profile_errors[2000] < 3e-3
assert profile_errors[2000] < profile_errors[500] / 8

# From here to the strong-coupling case the fine grid is in use.
assert levels[0] > 0 and levels[-1] < BAND
density = vectors[0]**2 / spacing
density_error = np.max(np.abs(density[window] - admixture(near)))
density_error /= np.max(admixture(near))
assert density_error < 1e-3

# Displacement of each eigenvalue from the bare level just below it.
displacement = (levels[1:-1] - grid[:-1]) / step
inside = (levels[1:-1] > 0.5) & (levels[1:-1] < BAND - 0.5)
predicted = 0.5 - np.arctan(epsilon(levels[1:-1])) / np.pi
displacement_error = np.max(np.abs(displacement - predicted)[inside])
assert displacement_error < 1e-4

# Peak and full width at half maximum read off the diagonalization.
spline = CubicSpline(near, density[window])
fine = np.linspace(near[0], near[-1], 200001)
curve = spline(fine)
peak_energy = fine[np.argmax(curve)]
above_half = fine[curve > curve.max() / 2]
width_numeric = above_half[-1] - above_half[0]
assert abs(peak_energy - e_res) < 0.02 * gamma
assert abs(width_numeric / gamma - 1) < 0.03

# Decay of phi under the discretized Hamiltonian; time in hbar/eV.
times = np.array([1.0, 3.0]) / gamma
survival = [abs(np.sum(vectors[0]**2 * np.exp(-1j * levels * t)))**2
            for t in times]
decay_rate = np.log(survival[0] / survival[1]) / (times[1] - times[0])
assert abs(decay_rate / gamma - 1) < 0.03
lifetime_fs = constants.hbar / (gamma * constants.e) * 1e15

# Zero of the profile for both signs of q.
zero_formula = brentq(lambda e: q_parameter(e) + epsilon(e), low, high)
zero_numeric = numerical_zero(levels, vectors, transition, low, high)
zero_constant = e_res - q_res * gamma / 2
assert abs(zero_numeric - zero_formula) < 2e-5
assert abs(zero_constant - zero_formula) < 0.1 * gamma
transition_rev = amplitudes(step, grid, vectors, D_PHI_REVERSED)
zero_reversed = numerical_zero(levels, vectors, transition_rev, low, high)
zero_rev_formula = brentq(
    lambda e: q_parameter(e, D_PHI_REVERSED) + epsilon(e), low, high)
assert abs(zero_reversed - zero_rev_formula) < 2e-5
assert q_res > 0 > q_reversed and zero_numeric < e_res < zero_reversed

# Profile with parameters frozen at the resonance.
eps_constant = (near - e_res) / (gamma / 2)
constant_error = np.max(np.abs(profile - fano(q_res, eps_constant)))
assert constant_error < 0.05 * (1 + q_res**2)


# Completeness and total transition strength by quadrature.
def strength(energy):
    v = np.sqrt(coupling_squared(energy))
    f = detuning(energy)
    top = v * (D_PHI + dipole_integral(energy)) + f * continuum_dipole(energy)
    return top**2 / (f**2 + np.pi**2 * v**4)


marks = [low, e_res, high]
weight = quad(admixture, 0, BAND, points=marks, limit=400)[0]
total_mixed = quad(strength, 0, BAND, points=marks, limit=400)[0]
total_bare = D_PHI**2 + quad(lambda e: continuum_dipole(e)**2, 0, BAND)[0]
assert abs(weight - 1) < 1e-6
assert abs(total_mixed - total_bare) < 1e-5

# Strong coupling: one bound state leaves the band and takes weight along.
V2_STRONG = 2.0
_, _, strong_levels, strong_vectors = diagonalize(800, V2_STRONG)
assert strong_levels[0] < 0 < strong_levels[1] and strong_levels[-1] < BAND
bound_weight = strong_vectors[0, 0]**2
strong_weight = quad(lambda e: admixture(e, V2_STRONG), 0, BAND, limit=400)[0]
assert abs(strong_weight + bound_weight - 1) < 1e-3

print(f"band width W: {BAND:.1f} eV; discrete level: {E_PHI:.1f} eV")
print(f"coupling scale v^2: {V2_SCALE:.3f} eV")
print(f"d_phi: {D_PHI:.1f} arb. units; d0: 1 arb. unit per sqrt(eV)")
print(f"resonance energy E_r: {e_res:.5f} eV")
print(f"shift F(E_r): {shift(e_res):.5f} eV")
print(f"V^2(E_r): {coupling_squared(e_res):.6f} eV")
print(f"width Gamma: {gamma:.5f} eV")
print(f"lifetime hbar/Gamma: {lifetime_fs:.3f} fs")
print(f"d(E_r): {continuum_dipole(e_res):.5f} arb. units per sqrt(eV)")
print(f"principal-value part of D: {dipole_integral(e_res):.5f} arb. units")
print(f"D(E_r): {D_PHI + dipole_integral(e_res):.5f} arb. units")
print(f"q: {q_res:.4f}; 1+q^2: {1 + q_res**2:.4f} (dimensionless)")
print(f"continuum levels: {len(grid)}; spacing: {step:.4f} eV")
print(f"diagonalization, peak of admixture: {peak_energy:.5f} eV")
print(f"diagonalization, full width at half maximum: {width_numeric:.5f} eV")
print(f"diagonalization, hbar times decay rate: {decay_rate:.5f} eV")
print(f"largest admixture error / peak: {density_error:.1e}")
print(f"largest displacement error / spacing: {displacement_error:.1e}")
for count, error in profile_errors.items():
    print(f"largest profile error, {count} levels: {error:.1e}")
print(f"largest error of constant-parameter profile: {constant_error:.4f}")
print("columns: E (eV), eps, displacement/spacing, profile from")
print("  diagonalization, local Fano formula, constant-parameter formula")
for target in (-q_res, -1.0, 0.0, 1 / q_res, 1.0, 3.0):
    k = np.argmin(np.abs(epsilon(near) - target))
    n = np.where(window)[0][k]
    print(f"  {near[k]:.5f} {epsilon(near[k]):8.4f} {displacement[n - 1]:.4f}"
          f" {profile[k]:.4f} {formula[k]:.4f}"
          f" {fano(q_res, eps_constant[k]):.4f}")
print(f"zero, diagonalization: {zero_numeric:.5f} eV")
print(f"zero, local formula: {zero_formula:.5f} eV")
print(f"zero, constant parameters: {zero_constant:.5f} eV")
print(f"reversed d_phi: {D_PHI_REVERSED:.1f} arb. units; q: {q_reversed:.4f}")
print(f"reversed case, zero from diagonalization: {zero_reversed:.5f} eV")
print(f"integrated weight of phi: {weight:.6f}")
print(f"total strength, mixed: {total_mixed:.5f} arb. units squared")
print(f"total strength, bare: {total_bare:.5f} arb. units squared")
print(f"strong coupling v^2: {V2_STRONG:.1f} eV")
print(f"strong coupling, bound level: {strong_levels[0]:.4f} eV")
print(f"strong coupling, weight of phi in bound state: {bound_weight:.4f}")
print(f"strong coupling, weight of phi in continuum: {strong_weight:.4f}")
print("done: every assertion held")
```

Running it gives:

```
band width W: 10.0 eV; discrete level: 3.0 eV
coupling scale v^2: 0.020 eV
d_phi: 0.8 arb. units; d0: 1 arb. unit per sqrt(eV)
resonance energy E_r: 2.96936 eV
shift F(E_r): -0.03064 eV
V^2(E_r): 0.016701 eV
width Gamma: 0.10494 eV
lifetime hbar/Gamma: 6.272 fs
d(E_r): 0.77814 arb. units per sqrt(eV)
principal-value part of D: -0.13735 arb. units
D(E_r): 0.66265 arb. units
q: 2.0975; 1+q^2: 5.3994 (dimensionless)
continuum levels: 2000; spacing: 0.0050 eV
diagonalization, peak of admixture: 2.96909 eV
diagonalization, full width at half maximum: 0.10634 eV
diagonalization, hbar times decay rate: 0.10634 eV
largest admixture error / peak: 8.0e-05
largest displacement error / spacing: 9.8e-09
largest profile error, 500 levels: 1.6e-02
largest profile error, 2000 levels: 3.6e-04
largest error of constant-parameter profile: 0.0744
columns: E (eV), eps, displacement/spacing, profile from
  diagonalization, local Fano formula, constant-parameter formula
  2.86178  -2.0680 0.8566 0.0002 0.0002 0.0004
  2.91626  -1.0094 0.7515 0.5869 0.5869 0.5820
  2.96998   0.0117 0.4963 4.4477 4.4480 4.4487
  2.99430   0.4669 0.3610 5.3995 5.3996 5.3994
  3.02374   1.0121 0.2481 4.7781 4.7780 4.7350
  3.13301   2.9860 0.1029 2.6098 2.6098 2.5364
zero, diagonalization: 2.86020 eV
zero, local formula: 2.86020 eV
zero, constant parameters: 2.85931 eV
reversed d_phi: -0.8 arb. units; q: -2.9670
reversed case, zero from diagonalization: 3.12620 eV
integrated weight of phi: 1.000000
total strength, mixed: 4.47333 arb. units squared
total strength, bare: 4.47333 arb. units squared
strong coupling v^2: 2.0 eV
strong coupling, bound level: -0.3278 eV
strong coupling, weight of phi in bound state: 0.4271
strong coupling, weight of phi in continuum: 0.5729
done: every assertion held
```
